# Why a trap-level shift divides equally between capture and emission barriers: a program that tests the result

```python
# Result under test: for a trap with linear lattice coupling (equal, displaced
# parabolas), a small shift of the level offset D near D = 0 changes the capture
# barrier by +1/2 and the emission barrier by -1/2 of the shift.
# D: relaxed filled trap minus relaxed empty trap with its electron at the Fermi
# level (eV).  R = S*quantum: relaxation energy (eV).  S: Huang-Rhys factor.
# "Capture share": part of a shift of D that appears in the capture barrier,
# or in -kT ln(capture rate).  Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

K_B = const.k / const.e
HBAR_EVS = const.hbar / const.e


def oscillators(S, quantum, ratio=1.0, size=200):
    """Levels of empty and filled trap and their squared overlaps.
    ratio = filled-state frequency / empty-state frequency."""
    a = np.diag(np.sqrt(np.arange(1, size + 4)), 1)
    x = (a + a.T) / np.sqrt(2)
    p_squared = -(a.T - a) @ (a.T - a) / 2
    shifted = x - np.sqrt(2 * S) * np.eye(size + 4)
    H = quantum * (p_squared + ratio**2 * shifted @ shifted) / 2
    e_filled, vectors = np.linalg.eigh(H[:size, :size])
    e_empty = quantum * (np.arange(size) + 0.5)
    return e_empty, e_filled, vectors**2


def thermal(levels, kT):
    w = np.exp(-(levels - levels[0]) / kT)
    return w / w.sum()


def rates(system, D, kT, tilt=0.0):
    """Capture and emission rates in units of Gamma/hbar; the tunnelling
    width may vary with electron energy as exp(tilt*energy)."""
    e_empty, e_filled, overlap = system
    eps = D + e_filled[None, :] - e_empty[:, None]
    common = overlap * np.exp(tilt * eps)
    capture = np.sum(thermal(e_empty, kT)[:, None] * common * expit(-eps / kT))
    emission = np.sum(thermal(e_filled, kT)[None, :] * common * expit(eps / kT))
    return np.array([capture, emission])


def local_share(system, D, kT, tilt=0.0, h=1e-3):
    up = rates(system, D + h, kT, tilt)[0]
    down = rates(system, D - h, kT, tilt)[0]
    return -kT * np.log(up / down) / (2 * h)


def arrhenius(system, D, T):
    """Apparent activation energies from rates 1 K above and below T."""
    hot, cold = K_B * (T + 1), K_B * (T - 1)
    change = np.log(rates(system, D, hot) / rates(system, D, cold))
    return -change / (1 / hot - 1 / cold)


def crossing_barriers(D, R, ratio=1.0):
    """Barriers from a numerical search for the crossing of the curves."""
    def empty(q):
        return R * q**2

    def filled(q):
        return D + R * ratio**2 * (q - 1)**2
    q = brentq(lambda y: empty(y) - filled(y), 0, 1, xtol=1e-14)
    return np.array([empty(q), empty(q) - D])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Example inputs (rough regime of a vacancy trap in HfO2)
S, quantum, T = 17.0, 0.07, 300.0
D_start, field_MVcm = 0.05, 0.25
x_trap, thickness = 2.0, 8.0
band_offset, mass_ratio = 2.0, 0.2
width_prefactor, breakdown_MVcm = 1.0, 4.0
R, kT = S * quantum, K_B * T
field = 0.1 * field_MVcm                 # V/nm
shift = field * x_trap                  # eV, size of the lowering
D_end = D_start - shift
trap = oscillators(S, quantum)

# Classical barriers and shares against the actual crossing of the curves
for D in (-0.4, 0.0, D_start, 0.5):
    formula = np.array([(R + D)**2, (R - D)**2]) / (4 * R)
    assert np.allclose(crossing_barriers(D, R), formula, atol=1e-10)
    h = 1e-4
    slope = (crossing_barriers(D + h, R) - crossing_barriers(D - h, R)) / (2*h)
    assert np.allclose(slope, [0.5 + D/(2*R), -0.5 + D/(2*R)], atol=1e-7)
B_start, B_end = crossing_barriers(D_start, R), crossing_barriers(D_end, R)
classical_share = (B_start[0] - B_end[0]) / shift
assert abs(classical_share - 0.5 - (D_start + D_end)/(4*R)) < 1e-8
soft = 0.9
h = 1e-4
soft_slope = (crossing_barriers(h, R, soft)[0]
              - crossing_barriers(-h, R, soft)[0]) / (2*h)
assert abs(soft_slope - 1/(1 + soft)) < 1e-6

# Quantum symmetry: mirror relation, full shift in the ratio, exact half
for D in (0.05, 0.2):
    assert np.isclose(rates(trap, D, kT)[1], rates(trap, -D, kT)[0], rtol=1e-7)
    pair = rates(trap, D, kT)
    assert np.isclose(np.log(pair[1] / pair[0]), D / kT, rtol=1e-7)
for temperature in (150.0, 300.0, 600.0):
    assert abs(local_share(trap, 0.0, K_B * temperature) - 0.5) < 1e-6
h = 2e-3
arrhenius_slope = (arrhenius(trap, h, T) - arrhenius(trap, -h, T)) / (2*h)
assert np.allclose(arrhenius_slope, [0.5, -0.5], atol=1e-5)


# Two linearly coupled modes: their exchanged quanta add in energy
def exchanged_quanta(S_mode, energy):
    e_empty, _, overlap = oscillators(S_mode, energy)
    w = thermal(e_empty, kT)
    p = np.arange(-25, 61)
    prob = [sum(w[m] * overlap[m, m + n] for m in range(max(0, -n), 40))
            for n in p]
    return p * energy, np.array(prob)


energy_a, prob_a = exchanged_quanta(10.0, 0.07)
energy_b, prob_b = exchanged_quanta(16.0, 0.03)


def two_mode_capture(D):
    eps = D + energy_a[:, None] + energy_b[None, :]
    return prob_a @ expit(-eps / kT) @ prob_b


h = 1e-3
two_mode_share = -kT*np.log(two_mode_capture(h)/two_mode_capture(-h))/(2*h)
assert abs(two_mode_share - 0.5) < 1e-5

# Classical limit: same R, slow lattice.  The tolerance covers the remaining
# quantum correction and the finite energy spread of the metal electrons.
slow_quantum = 0.01
slow = oscillators(R / slow_quantum, slow_quantum, size=600)
limit_errors = []
for D in (0.0, 0.3):
    a = 0.5 + D/(2*R)
    estimate = (np.pi*kT/np.sin(np.pi*a) / np.sqrt(4*np.pi*R*kT)
                * np.exp(-(R + D)**2/(4*R*kT)))
    limit_errors.append(rates(slow, D, kT)[0] / estimate - 1)
assert max(abs(e) for e in limit_errors) < 0.10
slow_share = local_share(slow, 0.1, kT)
assert abs(slow_share - 0.5 - 0.1/(2*R)) < 0.008
slow_soft = oscillators(R / slow_quantum, slow_quantum, soft, 600)
slow_soft_share = local_share(slow_soft, 0.0, kT)
assert abs(slow_soft_share - 1/(1 + soft)) < 0.008

# At 300 K the strongly coupled trap still divides a shift nearly equally at
# D = 0.1 eV.  This need not hold when kT is far below the phonon energy.
weak = oscillators(0.05, quantum)
strong_share, weak_share = local_share(trap, 0.1, kT), local_share(weak, 0.1, kT)
no_coupling_share = 1 - expit(-0.1 / kT)
assert abs(strong_share - 0.5) < 0.1 and weak_share > 0.85

# Example rates and effects left out of the simple barrier model
k_start, k_end = rates(trap, D_start, kT), rates(trap, D_end, kT)
log_change = np.log(k_end / k_start)
quantum_share = log_change[0] * kT / shift
Ea_start, Ea_end = arrhenius(trap, D_start, T), arrhenius(trap, D_end, T)
assert Ea_end[0] < B_end[0]


def tunnel_exponent(x1, x2, F, energy):
    def kappa(x):
        height = (band_offset - F*x - energy) * const.e
        return np.sqrt(2*mass_ratio*const.m_e*height) / const.hbar * 1e-9
    return 2 * quad(kappa, x1, x2)[0]


near_zero = tunnel_exponent(0, x_trap, 0.0, 0.0)
near_field = tunnel_exponent(0, x_trap, field, 0.0)
far_field = tunnel_exponent(x_trap, thickness, field, 0.0)
Gamma = width_prefactor * np.exp(-near_field)
tunnel_gain = near_zero - near_field
share_with_tunnel = (log_change[0] + tunnel_gain) * kT / shift
tilt = (tunnel_exponent(0, x_trap, field, -0.01)
        - tunnel_exponent(0, x_trap, field, 0.01)) / 0.02
tilted_share = local_share(trap, 0.0, kT, tilt)
soft_share = local_share(oscillators(S, quantum, soft), 0.0, kT)
D_far = D_end + field * thickness
far_ratio = (np.exp(near_field - far_field)
             * rates(trap, D_far, kT)[1] / k_end[1])
kT_hot = K_B * 400
hot_share = np.log(rates(trap, D_end, kT_hot)[0]
                   / rates(trap, D_start, kT_hot)[0]) * kT_hot / shift
assert far_ratio < 1e-3 and Gamma < 0.01 * kT

show("Huang-Rhys factor", S)
show("phonon energy", quantum, "eV")
show("relaxation energy R", R, "eV")
show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("trap distance from near electrode", x_trap, "nm")
show("film thickness", thickness, "nm")
show("applied field", field_MVcm, "MV/cm")
show("D at zero field", D_start, "eV")
show("lowering of D by the field", shift, "eV")
print(f"D with field: {D_end:.4f} eV")
show("classical capture barrier, zero field", B_start[0], "eV", 5)
show("classical emission barrier, zero field", B_start[1], "eV", 5)
show("classical barrier with field, both directions", B_end[0], "eV", 5)
show("fall of capture barrier", B_start[0] - B_end[0], "eV")
show("rise of emission barrier", B_end[1] - B_start[1], "eV")
show("classical capture share of the step", classical_share)
show("quantum capture share of the step", quantum_share)
show("capture time shortened by factor", k_end[0] / k_start[0])
show("emission time lengthened by factor", k_start[1] / k_end[1])
show("change factor of emission/capture time ratio", np.exp(shift / kT))
show("Arrhenius capture energy, zero field", Ea_start[0], "eV")
show("Arrhenius emission energy, zero field", Ea_start[1], "eV")
show("Arrhenius energy with field, both directions", Ea_end[0], "eV")
show("quantum local capture share at D=0", local_share(trap, 0, kT), "", 6)
show("two-mode local capture share at D=0", two_mode_share, "", 6)
show("local share at D=0.1 eV, S=17", strong_share)
show("local share at D=0.1 eV, S=0.05", weak_share)
show("local share at D=0.1 eV, no lattice coupling", no_coupling_share)
show("classical local share at D=0.1 eV", 0.5 + 0.1/(2*R))
show("classical local share at D=0.5 eV", 0.5 + 0.5/(2*R))
show("slow-lattice phonon energy", slow_quantum, "eV")
show("slow-lattice share at D=0.1 eV", slow_share)
show("rate-formula error at D=0, slow lattice", 100*limit_errors[0], "%", 2)
show("rate-formula error at D=0.3 eV, slow lattice", 100*limit_errors[1], "%", 2)
show("filled/empty frequency ratio in softening test", soft)
show("softened filled state, classical share at D=0", 1/(1 + soft))
show("softened filled state, slow-lattice share", slow_soft_share)
show("softened filled state, share at 0.07 eV phonon", soft_share)
show("assumed band offset", band_offset, "eV")
show("assumed tunnelling mass", mass_ratio, "electron masses")
show("assumed prefactor of tunnelling width", width_prefactor, "eV")
show("estimated tunnelling width Gamma", Gamma, "eV", 2)
show("rough capture time with field", HBAR_EVS/(Gamma*k_end[0])*1e6, "us", 2)
show("tunnel-rate gain factor from field, at Fermi level", np.exp(tunnel_gain))
show("capture-time share including Fermi-level tunnel gain", share_with_tunnel)
show("share at D=0 with energy-dependent tunnelling", tilted_share)
show("upper bound on far/near electrode emission ratio", far_ratio, "", 2)
show("quantum capture share of the step at 400 K", hot_share)
show("assumed rough breakdown field", breakdown_MVcm, "MV/cm")
show("applied/breakdown field", field_MVcm / breakdown_MVcm)
print("all tests passed")
```

Output:

```
Huang-Rhys factor: 17
phonon energy: 0.07 eV
relaxation energy R: 1.19 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
trap distance from near electrode: 2 nm
film thickness: 8 nm
applied field: 0.25 MV/cm
D at zero field: 0.05 eV
lowering of D by the field: 0.05 eV
D with field: 0.0000 eV
classical capture barrier, zero field: 0.32303 eV
classical emission barrier, zero field: 0.27303 eV
classical barrier with field, both directions: 0.2975 eV
fall of capture barrier: 0.02553 eV
rise of emission barrier: 0.02447 eV
classical capture share of the step: 0.5105
quantum capture share of the step: 0.5151
capture time shortened by factor: 2.708
emission time lengthened by factor: 2.554
change factor of emission/capture time ratio: 6.918
Arrhenius capture energy, zero field: 0.2251 eV
Arrhenius emission energy, zero field: 0.1751 eV
Arrhenius energy with field, both directions: 0.1982 eV
quantum local capture share at D=0: 0.5
two-mode local capture share at D=0: 0.5
local share at D=0.1 eV, S=17: 0.556
local share at D=0.1 eV, S=0.05: 0.9707
local share at D=0.1 eV, no lattice coupling: 0.9795
classical local share at D=0.1 eV: 0.542
classical local share at D=0.5 eV: 0.7101
slow-lattice phonon energy: 0.01 eV
slow-lattice share at D=0.1 eV: 0.5385
rate-formula error at D=0, slow lattice: -1 %
rate-formula error at D=0.3 eV, slow lattice: -2.8 %
filled/empty frequency ratio in softening test: 0.9
softened filled state, classical share at D=0: 0.5263
softened filled state, slow-lattice share: 0.5257
softened filled state, share at 0.07 eV phonon: 0.521
assumed band offset: 2 eV
assumed tunnelling mass: 0.2 electron masses
assumed prefactor of tunnelling width: 1 eV
estimated tunnelling width Gamma: 2.6e-06 eV
rough capture time with field: 40 us
tunnel-rate gain factor from field, at Fermi level: 1.085
capture-time share including Fermi-level tunnel gain: 0.5572
share at D=0 with energy-dependent tunnelling: 0.4881
upper bound on far/near electrode emission ratio: 5.6e-10
quantum capture share of the step at 400 K: 0.5114
assumed rough breakdown field: 4 MV/cm
applied/breakdown field: 0.0625
all tests passed
```
